# When a Polarisable Cation Bends a Fixed-Bond Ionic Dihalide

## Result

Take a molecule MX₂ made of a cation of charge $+2e$ and two anions of charge $-e$, each held at distance $R$ from the cation. The cation acquires a dipole proportional to the field at its centre; the anions do not polarise. If $\alpha'$ is the polarisability volume of the cation, the linear shape is unstable when

$$\alpha'>\frac{R^3}{8}.$$

Beyond the threshold the bond angle $\varphi$ of the stable shape satisfies

$$\sin\frac{\varphi}{2}=\frac{R}{2\alpha'^{1/3}} .$$

At equality the molecule is still linear. These are properties of a model with point charges and one induced dipole. Their standing for a real molecule is examined at the end.

**Conventions.** The polarisability volume is $\alpha'=\alpha/(4\pi\varepsilon_0)$, where the induced dipole is $p=\alpha E$. I write $K=e^2/(4\pi\varepsilon_0)$, so that two elementary charges at distance $r$ have energy $\pm K/r$. Each bond is tilted by $\beta$ from the linear axis, so $\varphi=180^\circ-2\beta$. I abbreviate $s=\sin\beta$ and $c=\cos\beta$.

## 1. The simplest case: a rigid cation

Put the cation at the origin and the anions at

$$\mathbf r_1=R(s,0,c),\qquad \mathbf r_2=R(s,0,-c).$$

The $z$ axis is the axis of the linear molecule, and $x$ is the bisector of the bond angle. With both bond lengths fixed, the anions move on a sphere, and apart from rotations of the whole molecule the angle between the bonds is the one remaining freedom. Stability is therefore a question about one function of $\beta$.

The cation–anion attraction is $-2K/R$ per bond, whatever the angle. So is any short-range repulsion that depends on bond length alone. Both are constants and can be dropped. The anions are $2Rc$ apart, which leaves

$$U_{\rm rep}=\frac{K}{2Rc}.$$

This is smallest at $c=1$. A rigid cation gives a linear molecule, as it should: the anions go as far apart as they can. To see how strongly they resist bending, use $1/c\approx1+\beta^2/2$:

$$U_{\rm rep}\approx\frac{K}{2R}+\frac{K}{4R}\,\beta^2 .$$

## 2. Let the cation polarise

**Energy of an induced dipole.** A dipole $p$ along a field $E$ gains $-pE$, but it costs energy to make. For a linear response the cost is $p^2/(2\alpha)$, because minimising

$$\frac{p^2}{2\alpha}-pE$$

over $p$ then gives $p=\alpha E$, as required. Putting this back gives

$$\frac{\alpha E^2}{2}-\alpha E^2=-\frac{\alpha E^2}{2}.$$

The factor one half is the price of the dipole, and the threshold depends on it.

**Field of the two anions.** A negative charge produces a field that points towards itself. Each anion gives a field of magnitude $e/(4\pi\varepsilon_0R^2)$ at the cation, directed along its own bond. The $z$ components are $+c$ and $-c$ times this magnitude and cancel. The $x$ components are both $+s$ times it and add:

$$E=\frac{2es}{4\pi\varepsilon_0R^2}.$$

The polarisation energy follows, with $\alpha=4\pi\varepsilon_0\alpha'$:

$$U_{\rm pol}=-\frac{4\pi\varepsilon_0\alpha'}{2}\,\frac{4e^2s^2}{(4\pi\varepsilon_0)^2R^4}=-\frac{2K\alpha's^2}{R^4}.$$

**Two limits.** For the linear molecule $s=0$: the fields cancel and the cation gains nothing, however polarisable it is. At the opposite formal limit, $\beta=90^\circ$, both anions sit at the same point and act as one charge $-2e$. One charge $-e$ would give $-K\alpha'/(2R^4)$, and doubling the charge multiplies this by four, which is $-2K\alpha'/R^4$. The formula agrees.

The competition is now visible. Bending brings the anions together, which costs energy, and exposes the cation to a net field, which releases energy. Both changes begin as $\beta^2$, so neither wins automatically at small tilt.

## 3. Small tilts: the threshold

Define $a=\alpha'/R^3$ and the energy scale $U_0=K/(2R)$. Since $2K\alpha'/R^4=4aU_0$, the total is

$$\frac{U}{U_0}=\frac1c-4as^2 .$$

To expand it, write $c=1-x$ with $x=\beta^2/2-\beta^4/24+\dots$. Then

$$\frac1c=1+x+x^2+\dots=1+\frac{\beta^2}{2}+\left(-\frac1{24}+\frac14\right)\beta^4+\dots=1+\frac{\beta^2}{2}+\frac{5\beta^4}{24}+\dots$$

and

$$s^2=\left(\beta-\frac{\beta^3}{6}+\dots\right)^2=\beta^2-\frac{\beta^4}{3}+\dots$$

Together,

$$\frac{U}{U_0}=1+\left(\frac12-4a\right)\beta^2+\left(\frac5{24}+\frac{4a}{3}\right)\beta^4+\dots$$

The curvature at the linear shape is twice the coefficient of $\beta^2$:

$$\left.\frac{d^2U}{d\beta^2}\right|_{0}=U_0(1-8a).$$

It is positive for $a<1/8$ and negative for $a>1/8$. A negative curvature means that any small tilt lowers the energy, so the linear molecule is unstable once $\alpha'>R^3/8$.

The eight can be traced. The repulsion contributes $K\beta^2/(4R)$, where one factor of two comes from the anion distance $2R$ and the other from the expansion of $1/c$. The polarisation contributes $2K\alpha'\beta^2/R^4$, where doubling the field gives four and the cost of the dipole halves it. Equating the two gives $\alpha'/R^3=1/(4\cdot2)$.

**Limits.** For $a\to0$ the curvature returns to $U_0=K/(2R)$, the rigid-cation value of section 1. At fixed $\alpha'$ and growing $R$, $a$ falls as $R^{-3}$, so long bonds favour the linear shape. At $a=1/8$ the quadratic term vanishes and the quartic coefficient is $5/24+1/6=3/8$. It is positive, so the linear shape is still a minimum there, though a very flat one.

## 4. Any tilt: the bent shape

The expansion says that the linear molecule gives way, but not where it goes. For this, use $c$ as the variable and replace $s^2$ by $1-c^2$:

$$f(c)=\frac{U}{U_0}=\frac1c-4a+4ac^2,\qquad 0<c\le1 .$$

Its derivatives are

$$f'(c)=-\frac1{c^2}+8ac,\qquad f''(c)=\frac2{c^3}+8a>0 .$$

The function is strictly convex, so it has a single minimum on the interval. At the linear end $f'(1)=8a-1$.

- If $a\le1/8$, then $f'(1)\le0$. Because $f'$ increases with $c$, $f$ falls all the way to $c=1$, and the linear shape is the lowest of all.
- If $a>1/8$, then $f'(1)>0$ and the minimum lies inside, where $f'=0$:

$$c^3=\frac1{8a}=\frac{R^3}{8\alpha'},\qquad c=\frac{R}{2\alpha'^{1/3}} .$$

Since $\varphi/2=90^\circ-\beta$, $c=\sin(\varphi/2)$, which is the second formula of the opening. It can be read through a critical bond length $R_c=2\alpha'^{1/3}$: the molecule is bent when $R<R_c$, and then $\sin(\varphi/2)=R/R_c$.

**Limit just above threshold.** Put $8a=1+\epsilon$ with small $\epsilon$. Then $c=(1+\epsilon)^{-1/3}\approx1-\epsilon/3$. Comparing with $c\approx1-\beta^2/2$ gives

$$\beta\approx\sqrt{\frac{2\epsilon}{3}} .$$

The tilt grows continuously from zero but with a square root, so a small excess of polarisability already gives a visible bend.

**Limit far above threshold.** As $a$ grows, $c\to0$ and the bond angle closes. The anion separation is $2Rc=R^2/\alpha'^{1/3}$, which shrinks towards zero. Real anions would come into contact first, and their short-range repulsion is absent here. The angle formula is therefore meant for moderate bends.

## 5. The barrier to linearity

The linear shape has $f(1)=1$. At the bent minimum $4a=1/(2c^3)$, so

$$f(c)=\frac1c-\frac1{2c^3}+\frac1{2c}=\frac3{2c}-\frac1{2c^3}.$$

The energy needed to straighten the molecule is

$$\Delta U=U_0\left(1-\frac3{2c}+\frac1{2c^3}\right)=U_0\,\frac{2c^3-3c^2+1}{2c^3}=U_0\,\frac{(1-c)^2(1+2c)}{2c^3}.$$

Multiplying out $(1-2c+c^2)(1+2c)=1-3c^2+2c^3$ confirms the last form.

Just above threshold $1-c\approx\epsilon/3$ and the remaining factor tends to $3/2$, so $\Delta U\approx U_0\epsilon^2/6$. The barrier vanishes as the square of the excess, while the tilt vanishes as its square root. A molecule near threshold can be clearly bent and yet be straightened by very little energy.

## 6. Release the bonds

Does the threshold depend on holding the bonds fixed? Let them stretch, and suppose that $R$ is the equilibrium length of the linear molecule, which is stable against stretching. The energy is unchanged by $\beta\to-\beta$, which is a half turn about the molecular axis. A term proportional to $\beta\,\delta R$ would change sign and is forbidden. The lowest mixed term is $\beta^2\delta R$, which is of third order and does not enter the curvatures. The condition for local instability therefore remains $\alpha'>R^3/8$. The shape beyond it does change, because a bent molecule has a new equilibrium bond length.

To size this, give each bond a repulsion $B/r^9$. In the linear molecule the Coulomb energy is $-4K/r+K/(2r)=-7K/(2r)$. Requiring zero force at $r=R$ gives

$$\frac{7K}{2R^2}=\frac{18B}{R^{10}},\qquad B=\frac{7KR^8}{36}.$$

The total energy can then be minimised numerically over bond length and angle together.

## 7. Worked example

I take $R=0.22$ nm and $\alpha'=0.0016$ nm³, rough values in the regime of barium difluoride, whose molecules are found in the vapour above the heated fluoride. The bond length is on the short side: Hartree–Fock and second-order perturbation (MP2) calculations of the linear molecule, in one basis set (def2-TZVP), give about 0.231 nm. A Hartree–Fock calculation of the free Ba²⁺ ion supports the second value. Its eight outer electrons were treated explicitly, with an effective potential for the inner ones, and the energy change in a weak applied field gave $0.00157$ nm³. This level leaves out electron correlation, and the free ion lacks the surroundings of the molecule.

**Threshold.** $R^3=0.01065$ nm³, so $R^3/8=0.00133$ nm³. The chosen polarisability exceeds it, with $a=0.0016/0.01065=0.150$. The model molecule is bent. Equivalently, $R_c=2(0.0016)^{1/3}=0.234$ nm, and the bond is 6% shorter than this. At fixed $\alpha'$, a bond longer by about 0.014 nm would make it linear. At the calculated 0.231 nm the model angle would be about $162^\circ$, or $167^\circ$ with $\alpha'=0.00157$ nm³, and the barrier below 0.001 eV; so close to threshold the angle is sensitive to the last digit of the inputs. The numbers that follow therefore illustrate the model and are not estimates for the real molecule.

**Angle.** $c=0.220/0.2339=0.9405$, so $\beta=19.9^\circ$ and $\varphi=140^\circ$. The near-threshold formula, with $\epsilon=8a-1=0.202$, gives $\beta\approx0.367$ rad, or $21^\circ$, close to the full result.

**Barrier.** With $U_0=3.27$ eV,

$$\Delta U=3.27\times\frac{(0.0595)^2\times2.881}{2\times0.832}\approx0.020\ \text{eV},$$

which corresponds to 233 K when divided by Boltzmann's constant. Bending costs $U_0(1/c-1)=0.207$ eV in repulsion and releases $4aU_0s^2=0.227$ eV in polarisation, so the barrier is a small difference between two larger energies.

**Field and dipole.** At the bent minimum the cation feels $20$ V/nm. Its dipole is $p/e=2\alpha's/R^2=2\times0.0016\times0.340/0.0484=0.0225$ nm. The field varies strongly across the ion, which is a first warning about treating it as uniform.

**Bond relaxation.** With the repulsion of section 6, the bond shortens to 0.219 nm and the angle becomes $139^\circ$. Fixing the bonds is a mild assumption here.

**Zero-point motion.** At the minimum $f'=0$, so $d^2U/d\beta^2=U_0s^2f''$. There $8a=1/c^3$, hence $f''=3/c^3$, and the curvature is $3U_0s^2/c^3=1.36$ eV/rad². With the centre of mass at rest, the inertia of the bend is

$$I=R^2\left(\frac{2mM}{2m+M}c^2+2ms^2\right),$$

with $m=19$ u for the anion and $M=137$ u for the cation. The first term is the motion of the anion pair against the cation along $x$; the second is the motion of the anions along $z$. The harmonic zero-point energy, $\frac{\hbar}{2}\sqrt{(d^2U/d\beta^2)/I}$, is 0.003 eV, well below the barrier.

**Temperature.** At 1500 K, a rough temperature for a hot source, $k_BT=0.129$ eV is six times the barrier. For stiff bonds, the classical probability of an angle is proportional to $\sin\varphi\,e^{-U/k_BT}$, where $\sin\varphi$ counts the directions available to the second bond. Numerical integration gives a mean angle of $132^\circ$ with a standard deviation of $19^\circ$. The hot model molecule is a floppy object whose barrier is no obstacle to straightening. Even so, the factor $\sin\varphi$ vanishes at $180^\circ$, and only about 2% of the distribution lies within $10^\circ$ of the linear shape.

## 8. Omitted effects as large as the answer

The curvature at the linear shape is $U_0(1-8a)=-0.66$ eV/rad² in the example. An omitted term of this size can reverse the conclusion, and at least three such terms exist.

**The cation's quadrupole.** In the linear molecule the field at the cation's centre vanishes but its gradient does not, and the gradient induces a quadrupole. Define the quadrupole polarisability $\alpha_Q$ so that one charge $\pm e$ at distance $R$ lowers the energy by $K\alpha_Q/(2R^6)$ through this response. A charge in direction $\mathbf n$ gives a gradient proportional to $3n_in_j-\delta_{ij}$, and the energy of a spherical ion is proportional to the sum of the squares of the components of the total gradient. For two directions at angle $\varphi$ the product summed over components is $9\cos^2\varphi-3=6P_2$, with $P_2=(3\cos^2\varphi-1)/2$. For one direction with itself it is 6. Hence

$$U_Q=-\frac{K\alpha_Q}{2R^6}(2+2P_2)=-\frac{K\alpha_Q}{R^6}(1+P_2).$$

Since $\cos^2\varphi=\cos^22\beta\approx1-4\beta^2$, $P_2\approx1-6\beta^2$. Bending costs $6K\alpha_Q\beta^2/R^6$, so this response favours linearity. Adding it to the balance of section 3,

$$\frac{K}{4R}+\frac{6K\alpha_Q}{R^6}=\frac{2K\alpha'}{R^4}
\quad\Rightarrow\quad
\alpha'=\frac{R^3}{8}+\frac{3\alpha_Q}{R^2}.$$

The same Hartree–Fock method, with a weak quadrupolar field, gives $\alpha_Q=1.87\times10^{-5}$ nm⁵. Other basis sets change this by about 2%, and the dipole polarisability of section 7 by about 1%. The correction is $0.00116$ nm³, nearly as large as $R^3/8$ itself. The curvature becomes $+2.19$ eV/rad², so the linear shape is locally stable if the response is cut off at the quadrupole. The octupole, taken up below, changes this again.

**Anion polarisation.** The field at each anion is $2-\tfrac14=\tfrac74$ in units of $e/(4\pi\varepsilon_0R^2)$, the quarter coming from the other anion. It points outward and pulls the anion's electrons towards the cation. With a rough fluoride value $\alpha'_X=0.0010$ nm³, the dipole is, before the dipoles act on one another, like a shift of the charge $-e$ inward by $0.0939\times1.75=0.164$ of the bond length. This strengthens the field of each anion at the cation by a factor of about $1+2\times0.164$ and favours bending. Solving for all three dipoles together, as undamped points, gives a curvature of $-3.00$ eV/rad² without the quadrupole, and lowers the threshold to $0.00090$ nm³.

**Both together.** The two changes do not add. With both included, the curvature is $+3.53$ eV/rad², higher than with the quadrupole alone. The inward shift explains most of this. The gradient of a charge varies as $R^{-3}$, so it grows by about $1+3\times0.164=1.49$, and the quadrupole energy by $1.49^2=2.2$. The quadrupole's contribution of $2.85$ eV/rad² becomes about $6.4$, which added to $-3.00$ gives about $3.4$. The threshold with both effects, at fixed $R$, $\alpha'_X$ and $\alpha_Q$, is $0.00236$ nm³, above the cation's $0.0016$ nm³.

**The cation's octupole.** The response does not stop at the quadrupole. Define the octupole polarisability $\alpha_O$ so that one charge $\pm e$ at distance $R$ lowers the energy by $K\alpha_O/(2R^8)$. Two charges then give

$$U_O=-\frac{K\alpha_O}{R^8}\,(1+P_3),\qquad P_3=\frac{5\cos^3\varphi-3\cos\varphi}{2}.$$

Near the linear shape $\cos\varphi\approx-1+2\beta^2$, so $1+P_3\approx12\beta^2$. This response vanishes for the linear molecule and favours bending. Hartree–Fock gives $\alpha_O\approx4.7\times10^{-7}$ nm⁷, which contributes about $-3.0$ eV/rad² and cancels the quadrupole's $+2.85$. The curvature returns to about $-0.8$ eV/rad² with rigid anions, and to about $-6$ eV/rad² with polarisable ones.

The octupole term is as large as the quadrupole term, so the first three terms show no sign of converging at this bond length. The next term favours the linear shape again. It contributes about $+1.9$ eV/rad² in a basis with h functions and $+1.1$ without them, so it is large and not converged. The expansion can be avoided by placing the Hartree–Fock ion between two bare point charges $-e$. Three basis sets then give curvatures between about $+0.3$ and $+0.6$ eV/rad². The large terms nearly cancel and leave the linear shape weakly stable against bending. The small remainder is not converged: it rises by about $0.3$ eV/rad² when h functions are added to the basis.

**Beside the real molecule.** Barium difluoride is known to be bent. The simple model gives a bent shape too, though only barely at 0.231 nm, the calculated bond length of the linear molecule. At a fixed angle of $125^\circ$, with a larger basis on barium (def2-QZVPP), Hartree–Fock and MP2 give bonds of 0.226 and 0.225 nm and energies 0.16 and 0.21 eV below the linear molecule, roughly ten times the barrier of the worked example. This agreement is no proof of its mechanism, since the sign of the curvature changes with the multipole at which the response is cut off. In the real molecule the electron clouds overlap, which weakens the interactions of point dipoles and quadrupoles at such short range, and barium's empty d orbitals may take part in the bonding. Neither effect is sized here. The one-eighth rule is thus a statement about a competition between anion repulsion and cation dipole energy. Taken alone, it says that soft cations with short bonds favour bending. The omitted terms can undo this trend or strengthen it. When the bond shortens, the dipole term grows as $R^{-4}$, the quadrupole term, which favours the linear shape, as $R^{-6}$, and the octupole term, which favours bending, as $R^{-8}$.
